# Heavy-hole g factors in a quantum well from the Luttinger Hamiltonian: verification in Python

```python
"""Heavy-hole g factors of a symmetric [001] quantum well from the Luttinger model.

Result under test (hole energies, g_z mu_B B = E(+3/2) - E(-3/2)):
  g_z = 6 kappa + 27 q/2 - 24 gamma3^2 s,   in-plane |g| = 3 |q|
  (the in-plane value for B -> 0 at zero in-plane wavevector),
  s = (hbar^2/2m) sum_n |<l_n|k_z|h_1>|^2 / (E_ln - E_h1).
gamma1, gamma2, gamma3: Luttinger mass parameters; kappa, q: Zeeman parameters;
h_1: lowest heavy-hole subband; l_n: light-hole subbands.
Reduced units: box length = 1, hbar^2/2m = 1, b = e B (length)^2 / hbar.
In these units mu_B B equals b.  Spin order: +3/2, +1/2, -1/2, -3/2.
"""
import numpy as np
from scipy import constants as const

G1, G2, G3, KAPPA, Q = 7.0, 2.0, 3.0, 1.2, 0.04
WIDTH_NM, FIELD_T, BARRIER_MEV = 10.0, 1.0, 150.0

# spin-3/2 matrices
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
JX = (raising + raising.T) / 2 + 0j
JY = (raising - raising.T) / 2j
JZ = np.diag(m_values) + 0j
J = [JX, JY, JZ]
J3 = [a @ a @ a for a in J]


def anti(a, b):
    return (a @ b + b @ a) / 2


def zeeman(field, kappa, q):
    """Spin Zeeman matrix; field is a vector of mu_B B components."""
    return sum(2 * f * (kappa * a + q * c) for f, a, c in zip(field, J, J3))


def luttinger(squares, products, gammas):
    """squares: kx^2, ky^2, kz^2; products: {kx,ky}, {ky,kz}, {kz,kx}."""
    g1, g2, g3 = gammas
    h = np.kron((g1 + 2.5 * g2) * np.eye(4), sum(squares)).astype(complex)
    for a, k2 in zip(J, squares):
        h -= 2 * g2 * np.kron(a @ a, k2)
    for (i, j), kk in zip([(0, 1), (1, 2), (2, 0)], products):
        h -= 4 * g3 * np.kron(anti(J[i], J[j]), kk)
    return h


def oscillator(size, b):
    """In-plane wavevector operators for a field along z."""
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    k_minus = np.sqrt(2 * b) * lower
    k_plus = k_minus.T
    return (k_plus + k_minus) / 2 + 0j, (k_plus - k_minus) / 2j, k_plus, k_minus


# ---- relative sign of kappa and the commutator: one remote s band
size, kz0, gam = 9, 0.7, 1.3
kx, ky, kp, km = oscillator(size, 1.0)
one, zero = np.eye(size), np.zeros((size, size))
coupling = np.block([
    [-kp / 2**0.5, (2 / 3)**0.5 * kz0 * one, km / 6**0.5, zero],
    [zero, -kp / 6**0.5, (2 / 3)**0.5 * kz0 * one, km / 2**0.5]])
remote = 6 * gam * coupling.conj().T @ coupling
kinetic = luttinger([kx @ kx, ky @ ky, kz0**2 * one],
                    [anti(kx, ky), kz0 * ky, kz0 * kx], (2 * gam, gam, gam))
inside = np.tile(np.arange(size) < size - 2, 4)
block = np.ix_(inside, inside)
right = kinetic + np.kron(zeeman([0, 0, 1], gam, 0), one)
wrong = kinetic + np.kron(zeeman([0, 0, 1], -gam, 0), one)
assert np.allclose(remote[block], right[block], atol=1e-11)
assert not np.allclose(remote[block], wrong[block], atol=0.1)

# ---- bare g factors from the complete 4x4 spin problem
g_bare, g_plane = 6 * KAPPA + 13.5 * Q, 3 * abs(Q)
for theta, phi in [(0, 0), (np.pi / 2, 0), (np.pi / 2, 0.6),
                   (np.pi / 2, np.pi / 4), (1.1, 0.3), (1.5, 1.2)]:
    x = 1e-4
    direction = np.array([np.sin(theta) * np.cos(phi),
                          np.sin(theta) * np.sin(phi), np.cos(theta)])
    levels = np.linalg.eigvalsh(-JZ @ JZ + zeeman(x * direction, KAPPA, Q))
    expected = np.hypot(g_bare * np.cos(theta), g_plane * np.sin(theta))
    assert abs((levels[1] - levels[0]) / x - expected) < 1e-6
assert abs(J3[0][0, 3] - 0.75) < 1e-12 and abs(J3[1][0, 3] - 0.75j) < 1e-12


# ---- motion along z in a sine basis, integrals by quadrature
def z_operators(count):
    nodes, weights = np.polynomial.legendre.leggauss(3 * count + 40)
    z, w = (nodes + 1) / 2, weights / 2
    n = np.arange(1, count + 1)[:, None]
    f = np.sqrt(2) * np.sin(n * np.pi * z)
    df = np.sqrt(2) * n * np.pi * np.cos(n * np.pi * z)
    c = z - 0.5
    k = -1j * (f * w) @ df.T
    k = (k + k.conj().T) / 2
    k2 = (df * w) @ df.T
    z2 = (f * w * c**2) @ f.T
    zk = -1j * (f * w * c) @ df.T
    return k, k2, z2, (zk + zk.conj().T) / 2


def mixing_sum(k, k2, v):
    """The sum s, the heavy-hole ground function and its energy."""
    eh, fh = np.linalg.eigh((G1 - 2 * G2) * k2 + v)
    el, fl = np.linalg.eigh((G1 + 2 * G2) * k2 + v)
    elements = np.abs(fl.T @ k @ fh[:, 0])**2
    keep = elements > 1e-18
    return np.sum(elements[keep] / (el[keep] - eh[0])), fh[:, 0], eh[0]


def landau(k, k2, v, ground, b, n_osc=5):
    """Energies of heavy-hole levels (spin, N) from full diagonalization."""
    kx, ky, _, _ = oscillator(n_osc + 2, b)
    cut = slice(0, n_osc)
    iz, io = np.eye(len(k2)), np.eye(n_osc)
    squares = [np.kron(iz, (kx @ kx)[cut, cut]),
               np.kron(iz, (ky @ ky)[cut, cut]), np.kron(k2, io)]
    products = [np.kron(iz, anti(kx, ky)[cut, cut]),
                np.kron(k, ky[cut, cut]), np.kron(k, kx[cut, cut])]
    h = luttinger(squares, products, (G1, G2, G3))
    h += np.kron(np.eye(4), np.kron(v, io))
    h += np.kron(zeeman([0, 0, b], KAPPA, Q), np.eye(len(k2) * n_osc))
    e, vec = np.linalg.eigh(h)
    out = {}
    for label, s in (("+", 0), ("-", 3)):
        for level in (0, 1):
            target = np.kron(np.eye(4)[s], np.kron(ground, io[level]))
            overlap = np.abs(target @ vec)**2
            best = np.argmax(overlap)
            assert overlap[best] > 0.8
            out[label, level] = e[best]
    return out


def g_and_mass(k, k2, v, ground, b):
    """Zero-field limits of g_z and m/m_parallel, by extrapolation in b."""
    values = []
    for field in (b, b / 2):
        e = landau(k, k2, v, ground, field)
        g = (e["+", 0] - e["-", 0]) / field
        mass = sum(e[s, 1] - e[s, 0] for s in "+-") / (4 * field)
        values.append(np.array([g, mass]))
    return 2 * values[1] - values[0]


# ---- infinite well
N_SUB = 24
k, k2, z2, zk = z_operators(N_SUB)
no_potential = np.zeros((N_SUB, N_SUB))
for n in range(2, N_SUB + 1):
    formula = 4 * n / (n * n - 1) if n % 2 == 0 else 0.0
    assert abs(abs(k[n - 1, 0]) - formula) < 1e-9
rho = np.sqrt((G1 - 2 * G2) / (G1 + 2 * G2))
bracket = 1 - np.sqrt(G1**2 - 4 * G2**2) / (np.tan(np.pi * rho / 2) * np.pi * G2)
dg = -6 * G3**2 / G2 * bracket
s_closed = -dg / (24 * G3**2)
mass_closed = G1 + G2 - 12 * G3**2 * s_closed
g_total = g_bare + dg
ground = np.eye(N_SUB)[0]
g_num, mass_num = g_and_mass(k, k2, no_potential, ground, 0.01)
# tolerance: light-hole subbands above N_SUB are missing in the numerical side
assert abs(g_num - g_total) < 1e-3
assert abs(mass_num - mass_closed) < 1e-3
first_term = abs(k[1, 0])**2 / (np.pi**2 * (4 * (G1 + 2 * G2) - (G1 - 2 * G2)))

# ---- physical scale
hb2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18   # meV nm^2
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6  # micro-eV/T
b_per_tesla = const.e * (WIDTH_NM * 1e-9)**2 / const.hbar
assert abs(hb2_2m / WIDTH_NM**2 * b_per_tesla * 1e3 / mu_b - 1) < 1e-6
b_example = b_per_tesla * FIELD_T
e_field = landau(k, k2, no_potential, ground, b_example, 7)
g_field = (e_field["+", 0] - e_field["-", 0]) / b_example


# ---- field in the plane, zero in-plane wavevector: ky = -b (z - centre)
def plane_splitting(b, q):
    nil = np.zeros_like(k2)
    h = luttinger([nil, b**2 * z2, k2], [nil, -b * zk, nil], (G1, G2, G3))
    h += np.kron(zeeman([b, 0, 0], KAPPA, q), np.eye(N_SUB))
    e = np.linalg.eigvalsh(h)
    return e[1] - e[0]


g_plane_num = plane_splitting(0.01, Q) / 0.01
assert abs(g_plane_num - g_plane) < 1e-4
cubic_ratio = plane_splitting(0.4, 0) / plane_splitting(0.2, 0)
assert abs(cubic_ratio - 8) < 0.25     # next power of the field remains


# ---- finite square wells in a wide box
def finite_well(width, count):
    box = width + 30.0
    kf, k2f, _, _ = z_operators(count)
    z1, z2_ = 15.0 / box, (15.0 + width) / box
    n = np.arange(1, count + 1)

    def cosine(p):
        return z2_ * np.sinc(p * z2_) - z1 * np.sinc(p * z1)
    inside_well = cosine(n[:, None] - n) - cosine(n[:, None] + n)
    v = BARRIER_MEV * box**2 / hb2_2m * (np.eye(count) - inside_well)
    return kf, k2f, v, box


finite = []
for width in (5.0, 10.0, 20.0):
    coarse = mixing_sum(*finite_well(width, 80)[:3])[0]
    kf, k2f, vf, box = finite_well(width, 160)
    s_fine, _, e_fine = mixing_sum(kf, k2f, vf)
    assert abs(24 * G3**2 * (s_fine - coarse)) < 2e-3
    finite.append((width, -24 * G3**2 * s_fine, e_fine * hb2_2m / box**2))
kf, k2f, vf, _ = finite_well(10.0, 30)
s_small, ground_f, _ = mixing_sum(kf, k2f, vf)
g_fin, mass_fin = g_and_mass(kf, k2f, vf, ground_f, 0.05)
g_fin_formula = g_bare - 24 * G3**2 * s_small
mass_fin_formula = G1 + G2 - 12 * G3**2 * s_small
assert abs(g_fin - g_fin_formula) < 1e-3
assert abs(mass_fin - mass_fin_formula) < 1e-3

# ---- numbers for the worked example
print(f"gamma1, gamma2, gamma3 (dimensionless): {G1} {G2} {G3}")
print(f"kappa, q (dimensionless): {KAPPA} {Q}")
print(f"well width: {WIDTH_NM:.1f} nm;  field: {FIELD_T:.1f} T")
print(f"hbar^2/2m: {hb2_2m:.3f} meV nm^2;  mu_B: {mu_b:.3f} micro-eV/T")
print(f"6 kappa: {6*KAPPA:.3f};  27 q/2: {13.5*Q:.3f}")
print(f"bare growth-axis g: {g_bare:.3f};  bare in-plane |g|: {g_plane:.3f}")
print(f"rho: {rho:.5f};  cot(pi rho/2): {1/np.tan(np.pi*rho/2):.5f}")
print(f"square bracket of closed form: {bracket:.5f}")
print(f"mixing sum s (dimensionless): {s_closed:.6f}")
print(f"share of n=2 light-hole level in s: {100*first_term/s_closed:.1f} %")
print(f"mixing correction to g_z, infinite well: {dg:.4f}")
print(f"total g_z, closed form: {g_total:.4f}")
print(f"total g_z, Landau diagonalization, B->0: {g_num:.4f}")
print(f"m/m_parallel without mixing: {G1+G2:.4f}")
print(f"m/m_parallel, formula: {mass_closed:.4f}; diagonalization: {mass_num:.4f}")
e_h1 = hb2_2m * np.pi**2 / WIDTH_NM**2 * (G1 - 2 * G2)
e_l1 = hb2_2m * np.pi**2 / WIDTH_NM**2 * (G1 + 2 * G2)
print(f"E_h1: {e_h1:.3f} meV;  E_l1: {e_l1:.3f} meV;  E_l2: {4*e_l1:.3f} meV")
print(f"e B L^2/hbar at example field: {b_example:.5f}")
print(f"N=0 splitting/(mu_B B) at example field along z: {g_field:.4f}")
print(f"linear splitting along z: {g_total*mu_b*FIELD_T:.2f} micro-eV")
print(f"bare splitting along z: {g_bare*mu_b*FIELD_T:.2f} micro-eV")
print(f"linear splitting in plane: {g_plane*mu_b*FIELD_T:.3f} micro-eV")
print(f"in-plane |g|, diagonalization, small B: {g_plane_num:.5f}")
print(f"q=0 in-plane splitting ratio on doubling B: {cubic_ratio:.3f}")
for tesla in (1.0, 5.0, 10.0):
    bt = tesla * b_per_tesla
    print(f"splitting/(mu_B B), field along x, at {tesla:.0f} T: "
          f"{plane_splitting(bt, Q)/bt:.5f}; with q=0: {plane_splitting(bt, 0)/bt:.5f}")
print(f"finite-well barrier: {BARRIER_MEV:.0f} meV")
for width, correction, energy in finite:
    print(f"finite well {width:.0f} nm: E_h1 {energy:.2f} meV, "
          f"correction {correction:.3f}, total g_z {g_bare+correction:.3f}")
print(f"finite 10 nm test, 30 functions: g_z sum {g_fin_formula:.4f}, "
      f"diagonalization {g_fin:.4f}")
print("all good")
```

Printed output:

```
gamma1, gamma2, gamma3 (dimensionless): 7.0 2.0 3.0
kappa, q (dimensionless): 1.2 0.04
well width: 10.0 nm;  field: 1.0 T
hbar^2/2m: 38.100 meV nm^2;  mu_B: 57.884 micro-eV/T
6 kappa: 7.200;  27 q/2: 0.540
bare growth-axis g: 7.740;  bare in-plane |g|: 0.120
rho: 0.52223;  cot(pi rho/2): 0.93248
square bracket of closed form: 0.14745
mixing sum s (dimensionless): 0.018432
share of n=2 light-hole level in s: 95.3 %
mixing correction to g_z, infinite well: -3.9812
total g_z, closed form: 3.7588
total g_z, Landau diagonalization, B->0: 3.7591
m/m_parallel without mixing: 9.0000
m/m_parallel, formula: 7.0094; diagonalization: 7.0096
E_h1: 11.281 meV;  E_l1: 41.363 meV;  E_l2: 165.453 meV
e B L^2/hbar at example field: 0.15193
N=0 splitting/(mu_B B) at example field along z: 3.4575
linear splitting along z: 217.57 micro-eV
bare splitting along z: 448.02 micro-eV
linear splitting in plane: 6.946 micro-eV
in-plane |g|, diagonalization, small B: 0.12000
q=0 in-plane splitting ratio on doubling B: 7.996
splitting/(mu_B B), field along x, at 1 T: 0.11991; with q=0: 0.00009
splitting/(mu_B B), field along x, at 5 T: 0.11781; with q=0: 0.00215
splitting/(mu_B B), field along x, at 10 T: 0.11132; with q=0: 0.00854
finite-well barrier: 150 meV
finite well 5 nm: E_h1 24.42 meV, correction -6.923, total g_z 0.817
finite well 10 nm: E_h1 8.15 meV, correction -5.927, total g_z 1.813
finite well 20 nm: E_h1 2.38 meV, correction -5.134, total g_z 2.606
finite 10 nm test, 30 functions: g_z sum 1.7994, diagonalization 1.7994
all good
```
